# Dual-kinetic-balance B-splines, spurious Dirac levels and the hyperfine integral, part 2

We compute the bound levels of one electron in the field of an extended nucleus with a finite spline basis, and ask whether spurious levels appear. Units are $\hbar=m=c=1$. The radial Dirac operator acts on the large and small components $(P,Q)$ as

$$H(\kappa,V)=\begin{pmatrix}1+V&-D_-\\ D_+&-1+V\end{pmatrix},\qquad D_\pm=\frac{d}{dr}\pm\frac{\kappa}{r}.$$

With $z=Z\alpha$, $\gamma=\sqrt{\kappa^2-z^2}$, the point nucleus has $V=-z/r$ and the model nucleus is a uniformly charged ball,

$$V=-\frac{z}{2R}\Big(3-\frac{r^2}{R^2}\Big)\ (r<R),\qquad V=-\frac zr\ (r>R).$$

The main example is $Z=80$, $R=7$ fm. Exchanging components with $\sigma_x$ gives $\operatorname{spec}(\kappa,V)=-\operatorname{spec}(-\kappa,-V)$.

The equal basis uses $(B_j,0)$ and $(0,B_j)$; its extra level has a zigzag $P$. Dual kinetic balance (DKB) uses

$$u_j=\big(B_j,\ \tfrac12D_+B_j\big),\qquad v_j=\big(\tfrac12D_-B_j,\ B_j\big).$$

The splines have order $k$ and local spacing $h$, with $B_j\sim r^j$ at the origin. The common start, the adopted DKB scheme, begins $u$ and $v$ at $j=|\kappa|$, with $n$ functions of each kind. The regular start ("reg") removes one function so that all components vanish at $r=0$; for $\kappa=-1$ this is $v_1$, which has $P(0)\ne0$. For $V<0$, at least as many eigenvalues as there are functions $v$ lie below $-1$. At $R$ the expansion functions jump in the fourth derivative, so the knot there has multiplicity $k-4$.

In the printed output, "projected" is $\|\Pi D_+P\|^2$, with $\Pi$ the projector on the splines, $t=\|D_+B\|^2/\|B\|^2$, the free DKB quotient is $(1+\frac34t)/(1+\frac14t)$, and $\mu_1$ is the lowest eigenvalue of the $uu$ block.

## Counting levels against an independent reference

The reference uses no basis. Inside the ball, $P,Q=\sum_n(p_n,q_n)(r/R)^n$ with $-V=v_0+v_2(r/R)^2$, $v_0=3z/2R$, $v_2=-z/2R$; equating powers in $r$ times the two rows gives

$$(n+\kappa)p_n=R[(E+1+v_0)q_{n-1}+v_2q_{n-3}],\qquad(n-\kappa)q_n=-R[(E-1+v_0)p_{n-1}+v_2p_{n-3}].$$

Outside, the equations times $r$ have polynomial coefficients and are continued by Taylor steps, outward from $R$ and inward from a distant point where $P'=-\lambda P$, $\lambda=\sqrt{1-E^2}$, fixes $Q/P=-\lambda/(E+1)$. The energy is the zero of the Wronskian of the two solutions. Repulsive cases are shot with $z<0$ directly, so their energies check the symmetry argument. The solver refines one starting value per point-nucleus level (mirrored by the symmetry for $z<0$), so the exact counts quoted below are those of the point-nucleus spectrum, each level confirmed by a converged root, and not the result of a separate search. With a point-nucleus series inside, the solver is tested on Sommerfeld energies to $10^{-12}\,mc^2$.

For $k=8$, $7+60$ intervals and $r_{\max}=90/|z|$, all eigenvalues are counted from the far edge of the gap ($-1$ for $z>0$) to a cut midway between the point-nucleus levels of principal quantum number 3 and 4. For $z>0$ the exact counts for $\kappa=-1,+1,-2,+2$ are $3,2,2,1$. The equal basis gives $3,3,2,2$ and DKB gives $3,2,2,1$. For $z<0$ the exact counts are $2,3,1,2$, the equal basis gives $3,3,2,2$ and DKB gives $2,3,1,2$. The pattern is the same for $Z=20,50,80,100$ at $R=7$ fm: one extra level in the equal basis when $\kappa z>0$, none in DKB. The DKB energies are tested against the reference to $10^{-7}\,mc^2$ and agree to about $10^{-14}\,mc^2$. The output also shows no level in excess of $n$ beyond the far edge, so at these charges none has been lost across the gap. Levels above the cut, other grids and the limit $R\to0$, where $V$ is unbounded, are not covered.

## The integral of $PQ/r^2$

For a normalised state $I=\int PQ\,r^{-2}dr$ is the radial factor of the hyperfine interaction with a point magnetic dipole. For the point-nucleus 1s state, $g=r^\gamma e^{-zr}$ multiplies $(z,\gamma-1)$, so $Q/P=-(1-\gamma)/z$. With $z^2=(1-\gamma)(1+\gamma)$,

$$\frac{PQ}{P^2+Q^2}=\frac{-z(1-\gamma)}{z^2+(1-\gamma)^2}=\frac{-z}{(1+\gamma)+(1-\gamma)}=-\frac z2,$$

and $\langle r^{-2}\rangle=(2z)^2\Gamma(2\gamma-1)/\Gamma(2\gamma+1)=4z^2/[2\gamma(2\gamma-1)]$. Hence $I=-z^3/[\gamma(2\gamma-1)]=-0.198960/0.506477=-0.392832$, which diverges as $\gamma\to\tfrac12$. The reference is tested on this to $10^{-11}$ relative.

In the common start with $\kappa=-1$ the discrete state has $P(0)\neq0$ and $Q\approx Q'(0)r$, so the integrand contains $P(0)Q'(0)/r$ and $I_h$ is strictly log-divergent; the quadrature cuts it off. Both factors vanish for the exact state, so the coefficient is a product of two errors. For $k=6$ on the coarsest grid $|P(0)Q'(0)/I|=9.0\times10^{-8}$ against a relative error $1.6\times10^{-5}$, so the logarithm would have to reach about 180 to compete. For $k=8$ on the finest grid the ratio is $8\times10^{-20}$.

A duality argument shows what rate to expect. Let $W=\sigma_x/r^2$, so $\langle\psi|W|\psi\rangle=2I$. Let $\phi$ solve $(H-E)\phi=-(W-2I)\psi$, the first-order response, and let $\psi_h=\psi+\delta$ be normalised. Then $2I_h-2I=2\langle\delta|W\psi\rangle+\langle\delta|W|\delta\rangle$, and $\langle\delta|W\psi\rangle=2I\langle\delta|\psi\rangle-\langle\delta|(H-E)\phi\rangle$. Normalisation gives $\langle\delta|\psi\rangle=-\tfrac12\|\delta\|^2$. For any $\chi$ in the basis, $(H-E)\psi=0$ and the Galerkin condition give $\langle\delta|(H-E)\chi\rangle=(E_h-E)\langle\psi_h|\chi\rangle$, and $E_h-E=\langle\delta|(H-E)|\delta\rangle$ is quadratic. Therefore

$$I_h-I=-\langle\delta|(H-E)(\phi-\chi)\rangle+O(\delta^2),$$

where $O(\delta^2)$ includes $\tfrac12\langle\delta|W|\delta\rangle$, the term that holds the logarithm. The error is the product of the errors in $\psi$ and $\phi$. For $\kappa=-1$ and $P\approx p_1r$, the $1/r$ terms of the second row are $-\phi_P/r=-p_1/r$, so $\phi_P(0)=p_1\ne0$. The function $v_1$, which the regular start discards, is the one basis function with $P(0)\neq0$. Without it $\phi-\chi$ stays of order one at the origin, and the leading error of $I$ is linear in $\delta$, with no second factor that vanishes as the grid is refined. The components contain $B'$, so $\delta\sim h^{k-1}$ if the Galerkin solution is as good as the best approximation, which is assumed here. With $v_1$, power counting gives $h^{k-1}$ twice, less at most one power for the derivative in $H$: order $2k-3$ or better.

The relative errors $I_h/I-1$ for 1s, with $r_{\max}=90$, $N$ outer and $N/8$ inner intervals, are:

| $N$ | $k=6$ common | $k=6$ regular | $k=8$ common | $k=8$ regular |
|---|---|---|---|---|
| 16 | +1.6e-05 | +1.1e-02 | −6.1e-06 | −8.5e-03 |
| 24 | +2.4e-08 | +1.4e-04 | +7.8e-09 | +1.0e-05 |
| 32 | +5.2e-10 | −4.0e-05 | +2.0e-11 | +7.8e-07 |
| 48 | +1.6e-12 | −2.8e-06 | +1.6e-13 | +1.3e-08 |
| 64 | −1.6e-13 | −6.4e-07 | −1.1e-14 | +1.7e-09 |

From $N=48$ to 64 the regular start has local order $\ln(2.8\times10^{-6}/6.4\times10^{-7})/\ln(4/3)=5.1$ for $k=6$ and $\ln(1.3\times10^{-8}/1.7\times10^{-9})/\ln(4/3)=7.1$ for $k=8$, close to $k-1$ on this last pair of grids, which does not establish an asymptotic rate; from $N=32$ to 48 the local orders are still 6.6 and 10.1. For the common start with $k=6$, from $N=24$ to 32, the error of $I$ has local order $\ln(2.4\times10^{-8}/5.2\times10^{-10})/\ln(4/3)=13.3$ and that of the energy $\ln(6.5\times10^{-9}/2.3\times10^{-10})/\ln(4/3)=11.6$, both above $2k-3=9$. The fitted orders of the common start over all five grids, 13.5 and 14.7 for 1s, 12.1 and 15.3 for 2p$_{1/2}$, are not asymptotic rates: they include the coarsest grid and entries below $10^{-11}$, finer than the tolerance at which the reference is tested. They are consistent with the duality estimate. For $\kappa=-1$ the two starts differ in $v_1$ alone, so the gain is due to that function; that it acts through $\phi_P(0)$ rests on the argument, since $\phi$ is not computed. The asserted tests are weaker: fitted order above 3 for $k=6$, and final relative errors below $10^{-5}$ for $k=6$ and $10^{-7}$ for $k=8$. For 2p$_{1/2}$ the ranking is the same at $N=64$: $3.2\times10^{-12}$ against $1.8\times10^{-9}$ for $k=6$.

A simple knot at $R$ with $k=8$ and the common start costs little on the coarsest grid ($-9.0\times10^{-6}$ at $N=16$) and then converges far more slowly: the 1s error is still $-2.1\times10^{-9}$ and $-4.4\times10^{-10}$ at $N=48$ and $64$, where the fourfold knot is already below $10^{-11}$. The two runs differ in the knot multiplicity alone, so what is missing is the freedom for jumps in the fourth, fifth and sixth derivatives. The comparison does not separate them; the fourth is the lowest that the analysis at the surface requires.

## The model ion

For $Z=80$, $R=7$ fm, one electron in the field of the ball, the 1s energy is $0.8120118$, a binding of $(1-0.8120118)\times510.999=96.06$ keV. It lies $0.8120118-0.8119060=1.058\times10^{-4}\,mc^2$, or 54 eV, above the point value. Since $a_0=(\hbar/mc)/\alpha$, the conversion of $I$ is a factor $1/\alpha^2=18778.87$:

$$I_{1s}=-0.356062\times18778.87=-6686\ a_0^{-2},\qquad I_{2p_{1/2}}=0.0191160\times18778.87=359.0\ a_0^{-2}.$$

The ratios to the point nucleus are $0.356062/0.392832=0.9064$ and $0.0191160/0.0196118=0.9747$. The extended charge lowers $|I|$ by 9.4% for 1s and 2.5% for 2p$_{1/2}$, while the 1s binding changes by $54\ \text{eV}/96\ \text{keV}$, below 0.06%. The point integrand behaves as $r^{2\gamma-2}$ near the origin, so the part inside $R$ scales as $R^{2\gamma-1}=R^{0.62}$ and shrinks slowly with $R$. These ratios describe the charge distribution of this model alone; the spread of the nuclear magnetisation, recoil and radiative corrections are absent. The numerical check that follows gives the remaining levels and the full convergence data.

## Numbers as computed

```
Z=80, z=0.58378821, gamma=0.81190599, R=7.0 fm=0.01812724 hbar/mc, V(0)=-48.308 mc^2
hbar/mc=386.15927 fm, mc^2=510.99895 keV, 1/alpha^2=18778.8651
point 1s: E=0.8119059869 mc^2, I shot=-0.3928316746, closed form=-0.3928316746 (mc/hbar)^2
main grid: k=8, 7+60 intervals, knot multiplicity 4 at R, rmax=154.17 hbar/mc
equal, point, kappa=+-1: max rel dev=1.1e-13, lowest kappa>0 level=0.811906 mc^2
equal, point, kappa=+-2: max rel dev=5.2e-14, lowest kappa>0 level=0.956451 mc^2
equal kappa=+1 spurious: E=0.924660 mc^2, binding=38.499 keV, sign flips=73/73
  |DpP|^2=4.0360e+03, projected=1.3515e-01, t=4.1726e+03 (mc/hbar)^2, free DKB quotient=2.99808 mc^2
equal kappa=+1 2p1/2: E=0.951817 mc^2, binding=24.621 keV, sign flips=9/73
  |DpP|^2=1.2978e-01, projected=1.2978e-01, t=1.3298e-01 (mc/hbar)^2, free DKB quotient=1.06435 mc^2
R=1.0000: V(0)=-0.876, mu_1=0.951093, DKB=0.95258464, shot=0.95258464 mc^2
R=0.0181: V(0)=-48.308, mu_1=-45.305573, DKB=0.95181708, shot=0.95181708 mc^2
gap levels with n<=3 for kappa=-1,+1,-2,+2 (exact / equal / dkb), max dkb error in mc^2
 Z=20 sign z=+1: 3/3/3 2/3/2 2/2/2 1/2/1  err=1.0e-14  excess beyond far edge=[0, 0, 0, 0]
 Z=20 sign z=-1: 2/3/2 3/3/3 1/2/1 2/2/2  err=8.9e-15  excess beyond far edge=[0, 0, 0, 0]
 Z=50 sign z=+1: 3/3/3 2/3/2 2/2/2 1/2/1  err=9.8e-15  excess beyond far edge=[0, 0, 0, 0]
 Z=50 sign z=-1: 2/3/2 3/3/3 1/2/1 2/2/2  err=1.1e-14  excess beyond far edge=[0, 0, 0, 0]
 Z=80 sign z=+1: 3/3/3 2/3/2 2/2/2 1/2/1  err=1.0e-14  excess beyond far edge=[0, 0, 0, 0]
 Z=80 sign z=-1: 2/3/2 3/3/3 1/2/1 2/2/2  err=1.0e-14  excess beyond far edge=[0, 0, 0, 0]
 Z=100 sign z=+1: 3/3/3 2/3/2 2/2/2 1/2/1  err=1.3e-14  excess beyond far edge=[0, 0, 0, 0]
 Z=100 sign z=-1: 2/3/2 3/3/3 1/2/1 2/2/2  err=8.5e-15  excess beyond far edge=[0, 0, 0, 0]
Z=80 kappa=-1 binding keV shot: 96.061792 24.612931 10.666370 | dkb: 96.061792 24.612931 10.666370
Z=80 kappa=+1 binding keV shot: 24.621420 10.668879 | dkb: 24.621420 10.668879
Z=80 kappa=-2 binding keV shot: 22.253676 9.963251 | dkb: 22.253676 9.963251
Z=80 kappa=+2 binding keV shot: 9.963251 | dkb: 9.963251
kappa=-1 exact n=3; dkb: n=3 low=0.812012 excess=0; reg: n=3 low=0.812012 excess=0 (mc^2)
kappa=-2 exact n=2; dkb: n=2 low=0.956451 excess=0; reg: n=3 low=0.901602 excess=0 (mc^2)
kappa=-3 exact n=1; dkb: n=1 low=0.980883 excess=0; reg: n=2 low=-0.462515 excess=0 (mc^2)
kappa=-4 exact n=0; dkb: n=0 low=0.989292 excess=0; reg: n=0 low=0.989292 excess=1 (mc^2)
rel. error of I; rmax=90 hbar/mc, N outer and N/8 inner intervals
columns: k6 dkb, k6 reg, k8 dkb, k8 reg, k8 dkb simple knot | energy error k6 dkb (mc^2)
 1s N=16: +1.6e-05 +1.1e-02 -6.1e-06 -8.5e-03 -9.0e-06 | +1.5e-06
 1s N=24: +2.4e-08 +1.4e-04 +7.8e-09 +1.0e-05 +1.2e-07 | +6.5e-09
 1s N=32: +5.2e-10 -4.0e-05 +2.0e-11 +7.8e-07 +5.8e-10 | +2.3e-10
 1s N=48: +1.6e-12 -2.8e-06 +1.6e-13 +1.3e-08 -2.1e-09 | +2.9e-12
 1s N=64: -1.6e-13 -6.4e-07 -1.1e-14 +1.7e-09 -4.4e-10 | +1.5e-13
 1s fitted orders: 13.5 6.8 14.7 10.9 6.9
 1s: E=0.8120117627 mc^2, I=-0.3560619154 (mc/hbar)^2 = -6686.4387 a0^-2
 1s: point I=-0.3928316746 (mc/hbar)^2, finite/point=0.906398
 1s dkb k,N=(6, 16): |P(0)|=5.0e-05 (mc/hbar)^0.5, |P(0)Q'(0)/I|=9.0e-08
 1s dkb k,N=(8, 64): |P(0)|=3.1e-11 (mc/hbar)^0.5, |P(0)Q'(0)/I|=8.2e-20
 2p1/2 N=16: +5.9e-05 -1.2e-03 +6.2e-05 +1.3e-03 +4.7e-05 | +6.2e-07
 2p1/2 N=24: +4.3e-07 -1.7e-05 +1.1e-07 +1.9e-05 +9.8e-08 | +9.2e-09
 2p1/2 N=32: +1.1e-08 -5.7e-08 +3.1e-10 +4.5e-07 -3.1e-09 | +2.5e-10
 2p1/2 N=48: +8.8e-11 +6.5e-09 +9.5e-13 -2.9e-10 +7.5e-10 | +2.3e-12
 2p1/2 N=64: +3.2e-12 +1.8e-09 +7.2e-14 -3.7e-11 +1.8e-10 | +1.0e-13
 2p1/2 fitted orders: 12.1 10.0 15.3 13.3 8.7
 2p1/2: E=0.9518170823 mc^2, I=0.0191160174 (mc/hbar)^2 = 358.9771 a0^-2
 2p1/2: point I=0.0196117592 (mc/hbar)^2, finite/point=0.974722
```
